\section*{When does a biquadratic term spoil the Land\'e interval rule in a spin-1 pair?}

I am modelling Ni$^{2+}$ pairs in KMgF$_3$ as two spins 1 with a coupling $J\,\mathbf S_1\cdot\mathbf S_2$, which should give level spacings in the ratio 1:2. If I add $K(\mathbf S_1\cdot\mathbf S_2)^2$, which combination of parameters decides whether the rule survives? What happens for small and large $K$, and at low and high temperature? Can lattice relaxation supply such a $K$, and how would it scale with $J$?

\subsection*{Answer}

The ratio $\kappa=K/J$ decides. Take dimensionless spin operators, count the pair once, let $J>0$ (antiferromagnetic), and leave out anisotropy and applied fields.

\textbf{Levels.} For two spins $s$ with total spin $S$,
\begin{equation}
x_S\equiv\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S(S+1)-2s(s+1)\right].
\end{equation}
Hence $x_S-x_{S-1}=S$ and $x_S+x_{S-1}=S^2-2s(s+1)$, so that
\begin{equation}
E_S-E_{S-1}=S\left\{J+K\left[S^2-2s(s+1)\right]\right\}.
\label{gap}
\end{equation}
With $K=0$ this is the Land\'e rule. For $s=1$,
\begin{equation}
\Delta_1=E_1-E_0=J-3K,\qquad \Delta_2=E_2-E_1=2J .
\end{equation}
No higher power is needed. An isotropic coupling takes one value on each multiplet, and spins $S_1,S_2$ form $2\min(S_1,S_2)+1$ multiplets, each once. A polynomial of degree $2\min(S_1,S_2)$ in $\mathbf S_1\cdot\mathbf S_2$ fits them all; for two spins 1 that is degree 2.

\textbf{Small and large $\kappa$.} $J$ and $K$ are both energies, so the gap ratio can depend on $\kappa$ alone:
\begin{equation}
\frac{\Delta_2}{\Delta_1}=\frac{2}{1-3\kappa}\simeq
\begin{cases}
2(1+3\kappa), & |\kappa|\ll \tfrac13,\\[3pt]
-\dfrac{2}{3\kappa}\left(1+\dfrac{1}{3\kappa}\right), & |\kappa|\gg \tfrac13 .
\end{cases}
\end{equation}
At large $|\kappa|$ the triplet and quintet lie close together on the scale of $K$, and the singlet sits far below them ($K<0$) or far above them ($K>0$). The crossovers are:
\begin{itemize}
\item $\kappa=-1/3$: the two gaps are equal.
\item $\kappa=1/3$: singlet and triplet cross, and the triplet is the ground state beyond.
\item $\kappa=1$: singlet and quintet cross, since $E_2-E_0=3(J-K)$.
\end{itemize}

\textbf{Large spin.} In (\ref{gap}) the bracket is $1-2s(s+1)$ at the bottom of the ladder and $2s(s-1)$ at the top, $S=2s$. For $s\gg1$ these tend to $\mp2s^2$, so the controlling parameter becomes $s^2\kappa$, with the crossover at $|\kappa|\sim1/(2s^2)$.

\textbf{Temperature.} The second ratio is $k_BT/J$. Let $M=\langle(\mathbf S_1+\mathbf S_2)^2\rangle$, which for equal isotropic $g$ factors fixes $T$ times the zero-field susceptibility:
\begin{equation}
M=\frac{6e^{-\Delta_1/k_BT}+30e^{-(\Delta_1+\Delta_2)/k_BT}}{1+3e^{-\Delta_1/k_BT}+5e^{-(\Delta_1+\Delta_2)/k_BT}} .
\end{equation}
Expanding for $|\kappa|<1/3$ gives
\begin{equation}
M\simeq
\begin{cases}
6e^{-\Delta_1/k_BT}\left(1-3e^{-\Delta_1/k_BT}\right), & k_BT\ll\Delta_1,\\[3pt]
4\left[1-\dfrac{2}{3k_BT}\left(J-\dfrac K2\right)\right], & k_BT\gg J .
\end{cases}
\end{equation}
A fit with $K$ left out would therefore return $J-3K$ from the cold end and $J-K/2$ from the hot end. The triplet population equals that of the singlet at $T^*=\Delta_1/(k_B\ln3)$, which marks the crossover.

\textbf{A $K$ from lattice relaxation.} Put the ions on neighbouring Mg sites, a distance $a+u$ apart, and assume $J(r)\propto r^{-n}$. As a model of the stiffness, assume that one cube of edge $a$ is strained by $u/a$ along the pair at fixed cross-section. To first order in $u$ in the exchange,
\begin{equation}
E(u)=Jx_S\left(1-\frac{nu}{a}\right)+\frac12C_{11}a^3\left(\frac ua\right)^2 .
\end{equation}
Minimising for each $S$ gives $u/a=nJx_S/(C_{11}a^3)$ and an energy proportional to $x_S^2$:
\begin{equation}
K=-\frac{n^2J^2}{2C_{11}a^3},\qquad \kappa=-\frac{n^2J}{2C_{11}a^3}.
\end{equation}
So at fixed $n$, doubling $J$ doubles $|\kappa|$ and quadruples $|K|$. The sign is negative, which widens $\Delta_1$ and excludes both level crossings.

\textbf{Numbers.} The compiled values $a=3.9897$~\AA{} (room temperature) and $C_{11}=138$~GPa (temperature not stated), both listed by Vaitheeswaran 2007, give $C_{11}a^3=54.7$~eV. With assumed $J=8$~meV and $n=12$, the model pair has:

\begin{tabular}{ll}
$K$ & $-0.0842$ meV\\
$\kappa$ & $-0.0105$\\
$\Delta_1$ & $8.25$ meV\\
$\Delta_2$ & $16.0$ meV\\
$\Delta_2/\Delta_1$ & $1.94$\\
$J-K/2$ & $8.04$ meV\\
$T^*$ & $87.2$ K
\end{tabular}

This pair is in the small-$\kappa$ regime. Formally, $\kappa=-1/3$ would need $J=2C_{11}a^3/(3n^2)=253$~meV, but the linear exchange term fails before that. In the singlet, the second-order term of the power law divided by the first has magnitude $2|\kappa|(n+1)/n$. That is $0.0228$ here, but more than $2/3$ at $\kappa=-1/3$. Within its own premises, then, this relaxation model describes small violations of the interval rule and cannot establish the large-$|\kappa|$ regime.